# Equivalent oxide thickness and capacitance of an SiO2/HfO2 gate stack: test program

```python
"""Equivalent oxide thickness (EOT) and capacitance of a two-layer gate insulator.

Result under test, for SiO2 (thickness t1, relative permittivity k1) beneath
HfO2 (thickness t2, relative permittivity k2) between ideal conducting planes:
    EOT = t1 + (k1/k2) t2        C/A = eps0 k1 / EOT
EOT is the thickness of a single SiO2 layer with the same capacitance per area.
Internally lengths are in metres and capacitances per area in F/m^2.
"""
import numpy as np
from scipy.constants import epsilon_0, elementary_charge
from scipy.optimize import brentq

NM = 1e-9
TO_UF_CM2 = 100.0  # 1 F/m^2 = 100 microfarad/cm^2


def sheet_voltage(thick, kappa, gate_charge, interface_charge=0.0):
    """Gate voltage from Coulomb fields of free and bound charge sheets in vacuum.

    Layers are listed from substrate to gate. The polarization of each layer
    is found self-consistently; continuity of D is not assumed.
    interface_charge is a fixed free sheet on top of the first layer.
    """
    n = len(thick)
    free = np.zeros(n + 1)
    free[-1] = gate_charge
    if n > 1:
        free[1] += interface_charge
    free[0] = -free[1:].sum()  # overall neutrality
    # A sheet below a layer pushes the field up, a sheet above pushes it down.
    field_of_sheet = np.array(
        [[0.5 if j <= i else -0.5 for j in range(n + 1)] for i in range(n)])
    bound = np.zeros((n + 1, n))  # surface charge per unit polarization
    for i in range(n):
        bound[i, i] = -1.0
        bound[i + 1, i] = 1.0
    chi = np.diag(np.array(kappa) - 1.0)
    matrix = np.eye(n) - field_of_sheet @ bound @ chi
    field = np.linalg.solve(matrix, field_of_sheet @ free / epsilon_0)
    return -np.dot(field, thick)


def sheet_capacitance(thick, kappa, interface_charge=0.0):
    """Differential capacitance per area, d(gate charge)/d(voltage)."""
    q_low, q_high = 0.01, 0.03  # C/m^2
    v_low = sheet_voltage(thick, kappa, q_low, interface_charge)
    v_high = sheet_voltage(thick, kappa, q_high, interface_charge)
    return (q_high - q_low) / (v_high - v_low)


def energy_minimum(thick, kappa, cells=60):
    """Minimize field energy at 1 V; return capacitance and interface voltage."""
    width = np.concatenate([np.full(cells, t / cells) for t in thick])
    stiffness = np.repeat(kappa, cells) * epsilon_0 / width
    n = len(width)
    hessian = np.zeros((n + 1, n + 1))
    for i, s in enumerate(stiffness):
        hessian[i:i + 2, i:i + 2] += s * np.array([[1, -1], [-1, 1]])
    potential = np.zeros(n + 1)
    potential[-1] = 1.0
    potential[1:-1] = np.linalg.solve(hessian[1:-1, 1:-1],
                                      -hessian[1:-1, -1])
    energy = 0.5 * potential @ hessian @ potential
    return 2.0 * energy, potential[cells]


def eot_formula(t1, t2, k1, k2):
    return t1 + k1 / k2 * t2


t1, t2, k1, k2 = 0.5 * NM, 2.0 * NM, 3.9, 20.0
eot = eot_formula(t1, t2, k1, k2)
cap = epsilon_0 * k1 / eot
c1, c2 = epsilon_0 * k1 / t1, epsilon_0 * k2 / t2

# Capacitance from Coulomb's law with bound charges
cap_sheets = sheet_capacitance([t1, t2], [k1, k2])
assert abs(cap_sheets / cap - 1) < 1e-10
assert abs(1 / (1 / c1 + 1 / c2) / cap_sheets - 1) < 1e-10

# EOT from its definition: the single SiO2 layer with equal capacitance
eot_root = brentq(
    lambda nm: sheet_capacitance([nm * NM], [k1]) - cap_sheets, 0.1, 5.0,
    xtol=1e-13) * NM
assert abs(eot_root / eot - 1) < 1e-9

# Capacitance and voltage division from the energy minimum
cap_energy, v1_energy = energy_minimum([t1, t2], [k1, k2])
v1 = t1 / eot  # voltage across SiO2 for 1 V in total
v2 = 1.0 - v1
assert abs(cap_energy / cap - 1) < 1e-8
assert abs(v1_energy - v1) < 1e-8

# Very large HfO2 permittivity: only the SiO2 layer limits the capacitance.
# The remaining relative difference at 1e6 is about 2e-5.
cap_limit = sheet_capacitance([t1, t2], [k1, 1e6])
assert abs(cap_limit / c1 - 1) < 1e-4

# Layer order and fixed interface charge do not change the capacitance
cap_swapped = sheet_capacitance([t2, t1], [k2, k1])
assert abs(cap_swapped / cap_sheets - 1) < 1e-10
fixed = 0.005  # C/m^2
cap_fixed = sheet_capacitance([t1, t2], [k1, k2], fixed)
assert abs(cap_fixed / cap_sheets - 1) < 1e-10
shift = (sheet_voltage([t1, t2], [k1, k2], 0.02, fixed)
         - sheet_voltage([t1, t2], [k1, k2], 0.02))
assert abs(shift) > 1e-3  # the charge does shift the voltage

# Halving either layer, checked against the sheet model
eot_half_sio2 = eot_formula(t1 / 2, t2, k1, k2)
eot_half_hfo2 = eot_formula(t1, t2 / 2, k1, k2)
for a, b, e in ((t1 / 2, t2, eot_half_sio2), (t1, t2 / 2, eot_half_hfo2)):
    assert abs(epsilon_0 * k1 / sheet_capacitance([a, b], [k1, k2]) / e - 1) < 1e-10

total = t1 + t2
k_effective = cap_sheets * total / epsilon_0
k_mean = (k1 * t1 + k2 * t2) / total
wrong_parallel = c1 + c2
wrong_all_sio2 = epsilon_0 * k1 / total
wrong_mean = epsilon_0 * k_mean / total
for wrong in (wrong_parallel, wrong_all_sio2, wrong_mean):
    assert abs(wrong / cap_sheets - 1) > 0.1

charge = cap * 1.0  # C/m^2 at 1 V


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("vacuum permittivity", epsilon_0 * 1e12, "pF/m")
show("SiO2 thickness t1", t1 / NM, "nm", 2)
show("HfO2 thickness t2", t2 / NM, "nm", 2)
show("SiO2 relative permittivity k1", k1, "", 1)
show("HfO2 relative permittivity k2", k2, "", 1)
show("ratio k1/k2", k1 / k2, "")
show("HfO2 contribution to EOT", k1 / k2 * t2 / NM, "nm")
show("EOT, formula", eot / NM, "nm")
show("EOT, root search from definition", eot_root / NM, "nm")
show("SiO2 layer capacitance c1", c1 * TO_UF_CM2, "uF/cm^2")
show("HfO2 layer capacitance c2", c2 * TO_UF_CM2, "uF/cm^2")
show("stack capacitance, formula", cap * TO_UF_CM2, "uF/cm^2")
show("stack capacitance, charge sheets", cap_sheets * TO_UF_CM2, "uF/cm^2")
show("stack capacitance, energy minimum", cap_energy * TO_UF_CM2, "uF/cm^2")
show("stack capacitance, converted", cap, "F/m^2", 5)
show("total physical thickness", total / NM, "nm", 2)
show("effective permittivity of stack", k_effective, "", 3)
show("voltage across SiO2 at 1 V total", v1, "V")
show("voltage across HfO2 at 1 V total", v2, "V")
show("field in SiO2 at 1 V total", v1 / (t1 / NM), "V/nm")
show("field in HfO2 at 1 V total", v2 / (t2 / NM), "V/nm")
show("gate charge at 1 V total", charge * 100, "uC/cm^2")
show("elementary charges at 1 V total",
     charge / elementary_charge * NM**2, "per nm^2")
show("EOT with SiO2 halved", eot_half_sio2 / NM, "nm")
show("EOT with HfO2 halved", eot_half_hfo2 / NM, "nm")
show("capacitance limit for very large k2", c1 * TO_UF_CM2, "uF/cm^2")
show("wrong: capacitances added", wrong_parallel * TO_UF_CM2, "uF/cm^2")
show("wrong: all 2.5 nm taken as SiO2", wrong_all_sio2 * TO_UF_CM2, "uF/cm^2")
show("thickness-weighted mean permittivity", k_mean, "", 3)
show("wrong: mean permittivity used", wrong_mean * TO_UF_CM2, "uF/cm^2")
print("checks complete")
```

It prints:

```
vacuum permittivity: 8.8542 pF/m
SiO2 thickness t1: 0.50 nm
HfO2 thickness t2: 2.00 nm
SiO2 relative permittivity k1: 3.9
HfO2 relative permittivity k2: 20.0
ratio k1/k2: 0.1950
HfO2 contribution to EOT: 0.3900 nm
EOT, formula: 0.8900 nm
EOT, root search from definition: 0.8900 nm
SiO2 layer capacitance c1: 6.9063 uF/cm^2
HfO2 layer capacitance c2: 8.8542 uF/cm^2
stack capacitance, formula: 3.8799 uF/cm^2
stack capacitance, charge sheets: 3.8799 uF/cm^2
stack capacitance, energy minimum: 3.8799 uF/cm^2
stack capacitance, converted: 0.03880 F/m^2
total physical thickness: 2.50 nm
effective permittivity of stack: 10.955
voltage across SiO2 at 1 V total: 0.5618 V
voltage across HfO2 at 1 V total: 0.4382 V
field in SiO2 at 1 V total: 1.1236 V/nm
field in HfO2 at 1 V total: 0.2191 V/nm
gate charge at 1 V total: 3.8799 uC/cm^2
elementary charges at 1 V total: 0.2422 per nm^2
EOT with SiO2 halved: 0.6400 nm
EOT with HfO2 halved: 0.6950 nm
capacitance limit for very large k2: 6.9063 uF/cm^2
wrong: capacitances added: 15.7605 uF/cm^2
wrong: all 2.5 nm taken as SiO2: 1.3813 uF/cm^2
thickness-weighted mean permittivity: 16.780
wrong: mean permittivity used: 5.9429 uF/cm^2
checks complete
```
